# Steady bow of a sawing wire with free spans

I put $x$ along the unloaded wire, with $x=0$ at the middle of the cut. The ingot is fed against the wire at speed $v$, and I count the deflection $w(x)$ of the wire positive in the feed direction. The cut occupies $|x|\le L/2$. On each side a free span of length $a$ joins the edge of the cut to the guide roller, so $w=0$ at $|x|=L/2+a$.

My premises are these:

- The wire is perfectly flexible, and its weight and inertia are left out.
- The cutting load acts along the feed direction. Drag along the wire is left out, so the tension $T$ is the same everywhere.
- The points where the wire meets the rollers stay fixed.
- Slopes are small, and I keep terms of first order in $w'=dw/dx$.

The load $q$ is the force per length that the ingot exerts on the wire. The quantity I want is the bow $B=w(0)$, measured from the straight line between the rollers.

## Problem 1: the wire inside the cut

**Problem.** A uniform load $q$ acts over the cut. Find the shape of the wire there, up to the still unknown deflection $w_e$ at the edges of the cut.

**Solution.** I isolate the piece of wire between $x$ and $x+dx$. At its right end the tension has the component $T\,w'(x+dx)$ along the feed, and at its left end the component $-T\,w'(x)$. Together with the load they must vanish:

$$T\,w'(x+dx)-T\,w'(x)+q\,dx=0 .$$

Dividing by $dx$ gives

$$T\,w''=-q .$$

Load and rollers are symmetric about $x=0$, so $w'(0)=0$. One integration gives the slope

$$w'(x)=-\frac{q\,x}{T},$$

and a second one, with $w(\pm L/2)=w_e$, gives the shape

$$w(x)=w_e+\frac{q}{2T}\left(\frac{L^2}{4}-x^2\right),\qquad |x|\le \frac L2 .$$

The middle of the cut therefore lies ahead of its edges by

$$w(0)-w_e=\frac{qL^2}{8T}.$$

I call this the cut part of the bow. The wire leaves the right edge with slope $-qL/(2T)$ and the left edge with slope $+qL/(2T)$. Within first order the radius of curvature in the cut is $T/q$, which contains neither $L$ nor $a$.

## Problem 2: adding the free spans

**Problem.** Find $w_e$ and with it the whole bow.

**Solution.** No load acts on a free span, so $w''=0$ there and the span is straight. I still need its slope. Integrating $T\,w''=-q$ across a short interval around the edge of the cut gives a slope change equal to the enclosed load divided by $T$. The load is finite per length, so this change vanishes as the interval shrinks. The slope is continuous at the edge.

The right-hand span thus keeps the slope $-qL/(2T)$ all the way to the roller. It falls from $w_e$ to zero over the length $a$:

$$w_e=\frac{qL}{2T}\,a .$$

Adding the cut part gives

$$\boxed{B=\frac{qL^2}{8T}+\frac{qLa}{2T}=\frac{qL\,(L+4a)}{8T}}$$

The balance of the whole wire confirms the slope. The total load is $qL$, each roller takes half of it, and the feed component of the tension in a straight span is $T$ times its slope. This gives $qL/(2T)$ again.

The ratio of the free part to the cut part is

$$\frac{qLa/(2T)}{qL^2/(8T)}=\frac{4a}{L}.$$

The two parts are equal at $a=L/4$, and for longer spans the free part is the larger one. Since $a$ enters through $w_e$ alone, lengthening the spans at fixed $q$ and $T$ shifts the loaded arc along the feed without changing its shape.

## Problem 3: the same bow from point forces

**Problem.** Derive $B$ a second time by adding up the deflections due to point forces. Then find the error made by spreading the load $q$ over the whole distance between the rollers, and the error made by concentrating the total load at the middle.

**Solution.** Let $S=L+2a$ be the distance between the rollers, and let a single force $F$ act at $x=y$. The wire then consists of two straight pieces that meet at a deflection $w_y$. Force balance at the kink reads

$$F=T\,w_y\left(\frac{1}{S/2+y}+\frac{1}{S/2-y}\right)=\frac{T\,w_y\,S}{S^2/4-y^2}.$$

Hence

$$w_y=\frac{F}{TS}\left(\frac S2+y\right)\left(\frac S2-y\right).$$

For $y\ge 0$ the middle of the wire lies on the left piece, at a distance $S/2$ from the left roller. Its deflection is

$$w(0)=w_y\,\frac{S/2}{S/2+y}=\frac{F}{2T}\left(\frac S2-y\right).$$

A force at $-y$ gives the same value by symmetry. The equation for $w$ is linear, so I put $F=q\,dy$ and integrate over the cut:

$$B=2\int_0^{L/2}\frac{q}{2T}\left(\frac L2+a-y\right)dy=\frac qT\left(\frac{L^2}{4}+\frac{aL}{2}-\frac{L^2}{8}\right)=\frac{qL^2}{8T}+\frac{qLa}{2T}.$$

This agrees with Problem 2, and it used no matching condition at the edges of the cut.

If the load $q$ were spread over the whole distance $S$, the bow would be $qS^2/(8T)$. The excess over $B$ is

$$\frac{q(L+2a)^2}{8T}-\frac{qL(L+4a)}{8T}=\frac{qa^2}{2T}.$$

If instead the correct total load $qL$ acted at the middle, the bow would be $qLS/(4T)$. The excess is then

$$\frac{qL(L+2a)}{4T}-\frac{qL(L+4a)}{8T}=\frac{qL^2}{8T},$$

which equals the cut part itself. Both shortcuts overestimate the bow, the first through load that the free spans do not carry, the second through load moved away from the rollers.

## Problem 4: the load set by the feed

**Problem.** The wire runs at speed $V$ and cuts by Preston's law: the bottom of the groove recedes into the ingot at the speed $KVq$, with a cutting coefficient $K$ that is the same along the cut. Find the load in the steady state, and express the bow by the machine settings.

**Solution.** The groove recession $KVq$ is a speed and $q$ is a force per length, so $K$ has the unit m/N. I take the recession along the feed. Taking it along the normal of the wire would change it by a factor $1+O(w'^2)$, which is beyond first order.

In the steady state the wire has a fixed shape in space while the ingot moves past it at $v$. Relative to the ingot, each point of the groove bottom must therefore recede at $v$:

$$KVq=v\qquad\Longrightarrow\qquad q=\frac{v}{KV}.$$

The right-hand side does not contain $x$. The uniform load assumed in Problem 1 is thus a consequence of steady cutting with uniform $K$. Inserting it in the bow gives

$$\boxed{B=\frac{v}{KVT}\left(\frac{L^2}{8}+\frac{La}{2}\right)}$$

At fixed $K$ and fixed geometry the bow depends on the settings through the combination $v/(VT)$. Raising $V$ lowers the bow by lowering the load. Raising $T$ lowers the bow at unchanged load.

## Problem 5: how the steady bow is reached

**Problem.** Let the wire start from another shape, with $L$ and $a$ fixed. Show that it approaches the steady shape, and find the slowest relaxation time $\tau$. Compare the feed distance $v\tau$ with $B$.

**Solution.** The wire follows the bottom of the groove. In space this bottom is carried along by the feed at $v$ and recedes at $KVq$, so

$$\frac{\partial w}{\partial t}=v-KVq .$$

With inertia left out, the force balance $q=-T\,\partial^2w/\partial x^2$ holds at each instant. With $M=KVT$ I get

$$\frac{\partial w}{\partial t}=v+M\,\frac{\partial^2 w}{\partial x^2}.$$

This is a diffusion equation with a source, and $M$ has the unit m²/s. At the right edge of the cut the straight free span demands

$$\frac{\partial w}{\partial x}=-\frac{w}{a}\qquad\text{at } x=\frac L2 ,$$

and the left edge has the mirrored condition. The steady shape of Problems 1 and 2 satisfies the equation and both conditions. The difference $u$ between the actual and the steady shape then obeys the same equation without the source, under the same edge conditions.

I try even modes $u=\cos(kx)\,e^{-Mk^2t}$ and set $\xi=kL/2$. The edge condition becomes $ak\sin\xi=\cos\xi$, or

$$\xi\tan\xi=\frac{L}{2a}.$$

On $0<\xi<\pi/2$ the left side rises from zero to infinity, so there is one root $\xi_1$ in this interval. Odd modes $\sin(kx)$ require $\tan\xi=-2a\xi/L<0$, hence $\xi>\pi/2$, and they decay faster. Growing or constant modes are excluded: multiplying $-u''=k^2u$ by $u$ and integrating over the cut gives

$$k^2\int u^2\,dx=\int u'^2\,dx+\frac{u(L/2)^2+u(-L/2)^2}{a}>0 .$$

By Sturm–Liouville theory these modes form a complete set, so every initial difference decays. The slowest relaxation time is

$$\tau=\frac{L^2}{4M\xi_1^2}.$$

For the comparison I use $v/M=q/T$ and $4a/L=2/(\xi_1\tan\xi_1)$:

$$\frac{v\tau}{B}=\frac{2/\xi_1^2}{1+2/(\xi_1\tan\xi_1)}=\frac{2\tan\xi_1}{\xi_1\,(2+\xi_1\tan\xi_1)} .$$

For long spans $\xi_1\to0$ and the ratio tends to 1. For vanishing spans $\xi_1\to\pi/2$ and it tends to $8/\pi^2$. With long spans, the ingot thus advances by about one bow during one relaxation time.

The same equation tells what happens when the feed stops while the wire keeps running. With $v=0$ the steady shape is the straight line, so the wire returns to $w=0$. The ingot is at rest meanwhile, and the groove deepens by $B$ at its middle and by $w_e$ at its edges.

## Problem 6: a round ingot between fixed rollers

**Problem.** A round ingot of diameter $D$ is cut across its axis, with the rollers at a fixed distance $S>D$ and the ingot centred between them. At which depth is the steady bow for the momentary cut length largest?

**Solution.** When the wire is at a distance $s$ from the ingot axis, the cut length is the chord

$$L=\sqrt{D^2-4s^2},$$

and each free span has the length $a=(S-L)/2$. A longer chord shortens the spans, so the two parts of the bow can change in opposite directions. I insert $a$ in the result of Problem 2:

$$B=\frac{qL\,(2S-L)}{8T}.$$

At constant $v$, $V$ and $K$ the load per length $q$ does not depend on the chord. The derivative is

$$\frac{dB}{dL}=\frac{q\,(S-L)}{4T}>0\qquad\text{for } L<S .$$

The bow grows with the chord and is largest at $s=0$, where $L=D$ and $a=(S-D)/2$. At this depth the flanks of the ingot are parallel to the feed, so $dL/ds=0$. I can therefore represent the ingot near its mid-plane by a block of constant cut length $D$. This replacement is a premise of the next problem, where I test how far the chord drifts.

## Problem 7: a 100 mm GaAs ingot with long free spans

**Problem.** A GaAs ingot of diameter 100 mm is sliced with free spans of 150 mm on each side at mid-plane. The wire tension is 25 N, the wire speed 10 m/s and the feed speed 0.005 mm/s. For the cutting coefficient I assume $K=$ 4 × 10⁻⁸ m/N. Find the load, the bow and its two parts. Check the small slope and the block premise. Then find the feed speed, or else the tension, that brings the bow to 3 mm.

**Solution.** The ingot enters through its diameter and through the assumed $K$, so the results are those of the model and not measured properties of GaAs.

*Load.* From Problem 4, $q=v/(KV)=$ 12.5 N/m. Over the full diameter the wire carries $qD=$ 1.25 N.

*Bow.* With $L=D$ the two parts are

- cut part: $qD^2/(8T)=$ 0.625 mm,
- free part: $qDa/(2T)=$ 3.75 mm.

Their sum is the steady bow, **$B=$ 4.38 mm**. The free spans contribute 85.7 % of it. Leaving them out would keep the cut part alone.

To see the effect of the spans, I hold $q$, $T$ and $D$ and change $a$:

| Free span $a$ (mm) | Cut part (mm) | Free part (mm) | Bow $B$ (mm) |
|---|---|---|---|
| 25 | 0.625 | 0.625 | 1.25 |
| 75 | 0.625 | 1.88 | 2.50 |
| 150 | 0.625 | 3.75 | 4.38 |

The first row has $a=D/4$, where the two parts are equal.

*Small slope.* The largest slope is $\theta=qD/(2T)=$ 0.0250. I can find its effect on the bow. For a load along the feed, given per length of $x$, the tension component $H$ along $x$ is constant, and $H\,w''=-q$ holds at any slope. At the roller the feed component is $qD/2$. If $T$ denotes the tension at the roller, then

$$H=\sqrt{T^2-(qD/2)^2}=T\sqrt{1-\theta^2}.$$

The bow is thus larger than the small-slope value by the factor $1/\sqrt{1-\theta^2}$, an increase of 0.031 %.

*Block premise.* The edge condition of Problem 5 reads $\xi\tan\xi=D/(2a)$ and has the lowest root $\xi_1=$ 0.547. With $M=KVT=$ 1.00 × 10⁻⁵ m²/s the relaxation time is $\tau=$ 835 s. During this time the feed advances by $v\tau=$ 4.18 mm, which is 0.954 of the bow.

I go back three relaxation times from the mid-plane and let the groove advance into the ingot at $v$. The wire was then at $s=3v\tau=$ 12.5 mm from the axis. The chord there is 96.8 mm, and by Problem 6 its steady bow is 4.25 mm. This is 2.7 % below the mid-plane value. Over the same time the slowest mode decays by the factor $e^{-3}$.

*Reaching the target.* The bow is proportional to $v$ and inversely proportional to $T$. Solving Problem 4 for the feed speed at unchanged tension gives

$$v=\frac{8KVT\,B}{D\,(D+4a)},$$

which is 0.00343 mm/s for a bow of 3 mm. At the original feed speed the required tension is

$$T=\frac{v\,D\,(D+4a)}{8KV\,B},$$

or 36.5 N. The first choice lowers $q$ and lengthens the cut in time by the factor 1.46. The second keeps $q$ and the cutting time, and raises the tension by the same factor.